# Formation-energy errors at stability vertices and nearly parallel phase boundaries: verification in Python

```python
"""Result under test: at a stability vertex N mu = H, errors dH of the formation
energies shift the chemical potentials by d_mu = inv(N) dH while the same phases
stay active; nearly parallel rows of N amplify differences between the
errors per atom.
N: atoms per formula unit (rows = phases, columns = elements)
H: formation energies (eV per formula unit); mu: relative to the elements (eV)
Example: oxygen-poor limit of TiO2 against Ti_m O_(2m-1), round model energies.
"""
import numpy as np
from math import lgamma, log
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import linprog

rng = np.random.default_rng(7)
H_HOST, W_INF, W_SLOPE = -9.8, 3.6, 0.8      # eV, model inputs
TEMP = 1300.0                                # K
kT = k_B * TEMP / q_e                        # eV


def series(members):
    """Host TiO2 first, then Ti_m O_(2m-1) for each m."""
    rows = [[1, 2]] + [[m, 2 * m - 1] for m in members]
    energies = [H_HOST] + [m * H_HOST + W_INF + W_SLOPE / m for m in members]
    return np.array(rows, float), np.array(energies)


def oxygen_poor(rows, energies):
    """Lowest mu_O at which the host is stable, by linear programming."""
    res = linprog([0, 1], A_ub=rows[1:], b_ub=energies[1:], A_eq=rows[:1],
                  b_eq=energies[:1], bounds=[(None, 0), (None, 0)],
                  method="highs")
    assert res.status == 0
    return res.x


def angle(a, b):
    c = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.arccos(np.clip(c, -1, 1))


# ---- vertex of the example and linear propagation
N_all, H_all = series([4, 3, 2])
atoms = N_all.sum(axis=1)
N_v = N_all[:2]
N_inv = np.linalg.inv(N_v)
mu0 = oxygen_poor(N_all, H_all)
assert np.allclose(mu0, N_inv @ H_all[:2], atol=1e-6)
slack = H_all - N_all @ mu0
assert np.all(slack[2:] > 0)


def errors(eps):
    """Host +eps per atom, Ti4O7 -eps per atom, other phases unchanged."""
    return np.array([eps * atoms[0], -eps * atoms[1], 0, 0])


eps = 0.003
shift = N_inv @ errors(eps)[:2]
for sign in (1, -1):
    moved = oxygen_poor(N_all, H_all + sign * errors(eps)) - mu0
    assert np.allclose(moved, sign * shift, atol=1e-6)

# ---- range of validity from the slack of the inactive phases
rate = errors(-1.0) - N_all @ (N_inv @ errors(-1.0)[:2])
limits = [slack[i] / -rate[i] for i in (2, 3) if rate[i] < 0]
eps_max = min(limits)
for factor, linear_holds in ((0.99, True), (1.01, False)):
    dH = errors(-factor * eps_max)
    true = oxygen_poor(N_all, H_all + dH) - mu0
    assert np.allclose(true, N_inv @ dH[:2], atol=1e-5) == linear_holds
big = 0.010
up_big = (oxygen_poor(N_all, H_all + errors(big)) - mu0)[1]
down_big = (oxygen_poor(N_all, H_all + errors(-big)) - mu0)[1]
linear_big = (N_inv @ errors(big)[:2])[1]
assert abs(up_big - linear_big) < 1e-6 and abs(down_big) < linear_big - 0.01

# ---- geometry of two boundaries
for _ in range(200):
    pair = rng.integers(1, 12, (2, 2)).astype(float)
    if abs(np.linalg.det(pair)) < 0.5:
        continue
    th = angle(pair[0], pair[1])
    lengths = np.linalg.norm(pair, axis=1)
    d = rng.normal(size=2)
    direct = np.linalg.norm(np.linalg.solve(pair, d * lengths))
    law = np.sqrt(d @ d - 2 * d[0] * d[1] * np.cos(th)) / np.sin(th)
    assert np.isclose(direct, law, rtol=1e-6)
    same = np.linalg.norm(np.linalg.solve(pair, lengths))
    opposite = np.linalg.norm(np.linalg.solve(pair, lengths * [1, -1]))
    assert np.isclose(same, 1 / np.cos(th / 2), rtol=1e-6)
    assert np.isclose(opposite, 1 / np.sin(th / 2), rtol=1e-6)
    sv = np.linalg.svd(pair / lengths[:, None], compute_uv=False)
    expected = np.sqrt([1 + np.cos(th), 1 - np.cos(th)])
    assert np.allclose(sv, expected, atol=1e-7)
theta = angle(N_v[0], N_v[1])
line_moves = errors(eps)[:2] / np.linalg.norm(N_v, axis=1)

# ---- any number of elements: distance of a row from the span of the others
for size in (3, 4, 5):
    for _ in range(30):
        M = rng.integers(0, 7, (size, size)).astype(float)
        if abs(np.linalg.det(M)) < 0.5:
            continue
        M_inv = np.linalg.inv(M)
        for r in range(size):
            rest = np.delete(M, r, axis=0).T
            fit = np.linalg.lstsq(rest, M[r], rcond=None)[0]
            dist = np.linalg.norm(M[r] - rest @ fit)
            assert np.isclose(np.linalg.norm(M_inv[:, r]), 1 / dist, rtol=1e-6)

# ---- ternary host ABO3 with AO and A8B4O15 (columns A, B, O)
T3 = np.array([[1, 1, 3], [1, 0, 1], [8, 4, 15]], float)
host_dir = T3[0] / np.linalg.norm(T3[0])
proj = [row - (row @ host_dir) * host_dir for row in T3[1:]]
phi = angle(proj[0], proj[1])
T3_inv = np.linalg.inv(T3)
for i in (0, 1):
    law = 1 / (np.linalg.norm(proj[i]) * np.sin(phi))
    assert np.isclose(np.linalg.norm(T3_inv[:, i + 1]), law, rtol=1e-8)
min_pair = min(angle(T3[i], T3[j]) for i, j in ((0, 1), (0, 2), (1, 2)))
assert phi < min_pair
parallel_rank = np.linalg.matrix_rank([[1, 1, 3], [1, 0, 1], [2, 1, 4]])
assert parallel_rank == 2

# ---- errors per atom: coefficients, uniform error, smooth error


def per_atom_inverse(m):
    rows = series([m])[0]
    return np.linalg.inv(rows / rows.sum(axis=1)[:, None])


table = []
for m in (2, 3, 4, 9):
    coef = per_atom_inverse(m)
    assert np.allclose(coef[1], [3 * m, -(3 * m - 1)], rtol=1e-8)
    assert np.allclose(coef.sum(axis=1), 1, atol=1e-8)
    rows = series([m])[0]
    table.append((m, np.degrees(angle(rows[0], rows[1])), abs(coef[1]).sum()))
coef4 = per_atom_inverse(4)[1]
for _ in range(50):
    x1, x2 = rng.uniform(0.05, 0.45), rng.uniform(0.55, 0.95)
    e1, e2 = rng.normal(size=2)
    direct = np.linalg.solve([[1 - x1, x1], [1 - x2, x2]], [e1, e2])[1]
    assert np.isclose(direct, e1 + (1 - x1) * (e2 - e1) / (x2 - x1))


def smooth_error(x):                         # eV per atom, x = oxygen fraction
    return 0.05 * x * (1 - x) * (1 + x)


def smooth_shift(m):
    x_m = (2 * m - 1) / (3 * m - 1)
    return per_atom_inverse(m)[1] @ [smooth_error(2 / 3), smooth_error(x_m)]


step = 1e-5
slope = (smooth_error(2 / 3 + step) - smooth_error(2 / 3 - step)) / (2 * step)
tangent = smooth_error(2 / 3) + slope / 3
gaps = [abs(smooth_shift(m) - tangent) for m in (40, 400, 4000)]
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 1e-5

# ---- correlated random errors
spread = {}
for rho in (0.0, 0.9):
    C_H = eps**2 * np.array([[1, rho], [rho, 1]]) * np.outer(atoms[:2], atoms[:2])
    spread[rho] = np.sqrt((N_inv @ C_H @ N_inv.T)[1, 1])
    draws = rng.multivariate_normal([0, 0], C_H, 100000)
    sampled = np.std([(H_all[:2] + draws) @ N_inv[1]])
    assert abs(sampled / spread[rho] - 1) < 0.015

# ---- an error of the elemental oxygen energy leaves absolute mu unchanged
ref_error = np.array([0.0, 0.2])
mu_ref = oxygen_poor(N_all, H_all - N_all @ ref_error)
assert np.allclose(mu_ref + ref_error, mu0, atol=1e-6)

# ---- consequences at temperature


def gas_free_energy(count, q=1e9):
    return -kT * (count * log(q) - lgamma(count + 1))


def gas_mu(count):
    return gas_free_energy(count + 1) - gas_free_energy(count)


assert abs(gas_mu(200000) - gas_mu(100000) - kT * log(2)) < 1e-4
pressure_factor = np.exp(2 * shift[1] / kT)
vacancy_factor = np.exp(-shift[1] / kT)


def site_occupation(energy):
    return 1 / (1 + np.exp(energy / kT))


ratio = site_occupation(1.5 + shift[1]) / site_occupation(1.5)
assert np.isclose(ratio, vacancy_factor, rtol=1e-3)

# ---- neglected effects for the same numbers
N_long, H_long = series(range(2, 10))
mu_long = oxygen_poor(N_long, H_long)[1]
assert np.isclose(mu_long, -(W_INF + W_SLOPE / 9), atol=1e-6)
quantum = 0.050                              # eV, rough mean vibrational quantum


def vib(w):
    """Free energy of one atom: three Einstein oscillators."""
    return 3 * (w / 2 + kT * np.log(1 - np.exp(-w / kT)))


levels = quantum * (np.arange(2000) + 0.5)
assert np.isclose(vib(quantum), -3 * kT * np.log(np.exp(-levels / kT).sum()))
vib_removed = vib(quantum)
vib_mismatch = N_inv[1, 1] * atoms[1] * (vib(1.01 * quantum) - vib(quantum))
vac_fraction = 0.005                         # per oxygen site, rough
site_gain = -kT * np.log(1 + vac_fraction / (1 - vac_fraction))
nonstoich = N_inv[1, 0] * 2 * site_gain

meV = 1000
print(f"H(TiO2), model input: {H_HOST:.1f} eV per formula unit")
for name, value in zip(("Ti4O7", "Ti3O5", "Ti2O3"), H_all[1:]):
    print(f"H({name}), model: {value:.4f} eV per formula unit")
print(f"vertex mu_Ti, mu_O: {mu0[0]:.4f}, {mu0[1]:.4f} eV")
print("inverse matrix, Ti row:", np.round(N_inv[0], 6))
print("inverse matrix, O row:", np.round(N_inv[1], 6))
print("per-atom coefficients of mu_O (TiO2, Ti4O7):", np.round(coef4, 6))
print(f"angle TiO2/Ti4O7 boundaries: {np.degrees(theta):.3f} degrees")
for m, deg, amp in table:
    print(f"m={m}: angle {deg:.3f} degrees, worst-case factor for mu_O {amp:.0f}")
print(f"opposite error per atom: {eps*meV:.1f} meV")
print(f"errors of H, TiO2 and Ti4O7: {errors(eps)[0]*meV:.1f}, "
      f"{errors(eps)[1]*meV:.1f} meV per formula unit")
print(f"boundary displacements: {line_moves[0]*meV:.3f}, "
      f"{line_moves[1]*meV:.3f} meV")
print(f"shift of mu_Ti, mu_O: {shift[0]*meV:.1f}, {shift[1]*meV:.1f} meV")
print(f"length of vertex shift: {np.linalg.norm(shift)*meV:.1f} meV")
print(f"slack of Ti3O5, Ti2O3: {slack[2]*meV:.2f}, {slack[3]*meV:.2f} meV")
print(f"error at which Ti3O5 takes over: {eps_max*meV:.3f} meV/atom")
print(f"at {big*meV:.0f} meV/atom, mu_O shift up: {up_big*meV:.1f} meV")
print(f"same, opposite sign, true shift: {down_big*meV:.1f} meV")
print(f"same, opposite sign, linear law: {-linear_big*meV:.1f} meV")
for rho, s in spread.items():
    print(f"std of mu_O, {eps*meV:.0f} meV/atom, correlation {rho}: {s*meV:.2f} meV")
print(f"smooth error at TiO2: {smooth_error(2/3)*meV:.3f} meV/atom")
print(f"smooth-error shift of mu_O, m=4: {smooth_shift(4)*meV:.3f} meV")
print(f"smooth-error shift of mu_O, m=400: {smooth_shift(400)*meV:.3f} meV")
print(f"smooth-error tangent limit: {tangent*meV:.3f} meV")
print(f"O reference error {ref_error[1]:.1f} eV: relative mu_O {mu_ref[1]:.4f} eV, "
      f"on old zero {mu_ref[1]+ref_error[1]:.4f} eV")
print(f"ternary: smallest pairwise angle {np.degrees(min_pair):.2f} degrees")
print(f"ternary: angle in host plane {np.degrees(phi):.2f} degrees")
print(f"rank of ABO3, AO, A2BO4 rows: {parallel_rank}")
print(f"temperature {TEMP:.0f} K, kT {kT*meV:.2f} meV")
print(f"oxygen pressure factor for the mu_O shift: {pressure_factor:.2f}")
print(f"neutral-vacancy concentration factor: {vacancy_factor:.3f}")
print(f"neglected: members to m=9, mu_O {mu_long:.4f} eV, "
      f"change {(mu_long-mu0[1])*meV:.1f} meV")
print(f"vibrational quantum, rough input: {quantum*meV:.0f} meV")
print(f"neglected: vibrations of removed O, {vib_removed*meV:.1f} meV")
print(f"neglected: Ti4O7 frequencies 1% higher, {vib_mismatch*meV:.1f} meV")
print(f"neglected: neutral vacancies on {vac_fraction*100:.1f}% of O sites, "
      f"{nonstoich*meV:.2f} meV")
print("checks complete")
```

Printed output:

```
H(TiO2), model input: -9.8 eV per formula unit
H(Ti4O7), model: -35.4000 eV per formula unit
H(Ti3O5), model: -25.5333 eV per formula unit
H(Ti2O3), model: -15.6000 eV per formula unit
vertex mu_Ti, mu_O: -2.2000, -3.8000 eV
inverse matrix, Ti row: [-7.  2.]
inverse matrix, O row: [ 4. -1.]
per-atom coefficients of mu_O (TiO2, Ti4O7): [ 12. -11.]
angle TiO2/Ti4O7 boundaries: 3.180 degrees
m=2: angle 7.125 degrees, worst-case factor for mu_O 11
m=3: angle 4.399 degrees, worst-case factor for mu_O 17
m=4: angle 3.180 degrees, worst-case factor for mu_O 23
m=9: angle 1.332 degrees, worst-case factor for mu_O 53
opposite error per atom: 3.0 meV
errors of H, TiO2 and Ti4O7: 9.0, -33.0 meV per formula unit
boundary displacements: 4.025, -4.093 meV
shift of mu_Ti, mu_O: -129.0, 69.0 meV
length of vertex shift: 146.3 meV
slack of Ti3O5, Ti2O3: 66.67, 200.00 meV
error at which Ti3O5 takes over: 4.762 meV/atom
at 10 meV/atom, mu_O shift up: 230.0 meV
same, opposite sign, true shift: -156.7 meV
same, opposite sign, linear law: -230.0 meV
std of mu_O, 3 meV/atom, correlation 0.0: 48.84 meV
std of mu_O, 3 meV/atom, correlation 0.9: 15.70 meV
smooth error at TiO2: 18.519 meV/atom
smooth-error shift of mu_O, m=4: 13.958 meV
smooth-error shift of mu_O, m=400: 12.972 meV
smooth-error tangent limit: 12.963 meV
O reference error 0.2 eV: relative mu_O -4.0000 eV, on old zero -3.8000 eV
ternary: smallest pairwise angle 10.24 degrees
ternary: angle in host plane 7.56 degrees
rank of ABO3, AO, A2BO4 rows: 2
temperature 1300 K, kT 112.03 meV
oxygen pressure factor for the mu_O shift: 3.43
neutral-vacancy concentration factor: 0.540
neglected: members to m=9, mu_O -3.6889 eV, change 111.1 meV
vibrational quantum, rough input: 50 meV
neglected: vibrations of removed O, -268.3 meV
neglected: Ti4O7 frequencies 1% higher, -37.4 meV
neglected: neutral vacancies on 0.5% of O sites, -4.49 meV
checks complete
```
